# Threshold Shift from a Trapped Sheet above a Grounded Back Plane, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: following the displacement through the stack

While a transistor is held off, electrons can be captured by defects in the buffer beneath its channel. When the device is switched on again, the captured electrons are still there. They repel the electrons that should fill the channel, so the gate needs a higher voltage to turn the device on, and at a given gate voltage the current is lower than before. This is a trapping transient, and the lost current is called current collapse. Suppose that a grounded conductor lies below the buffer. A trapped electron close to the channel acts mainly on the channel, whereas one close to the conductor is screened by it. The question is how the threshold voltage depends on the depth of the trapped charge between these two limits.

### The model and its signs

Let $z$ increase from the gate towards the back plane. The stack consists of a gate, some insulating gate layers of thickness $d_i$ and relative permittivity $\kappa_i$, a channel at $z=0$, a buffer of relative permittivity $\kappa$, and a back plane at $z=L$. A sheet of $n_t$ trapped electrons per area lies at depth $s$, with $0<s<L$. Everything is uniform along the layers, and the drain bias is low, so the problem depends on $z$ alone.

The algebra is in atomic units, in which the elementary charge, the electron mass and $\hbar$ are one. A voltage and the energy it gives to an electron then have the same numerical size. Let $U(z)$ be the electrostatic energy of an electron, which is minus the electrostatic potential. The electric field is minus the gradient of the potential, hence $+U'$. With $\varepsilon=\kappa/4\pi$, the displacement and Poisson's equation are

$$D=\varepsilon U',\qquad D'=\rho, \tag{1}$$

where $\rho$ is the charge density, positive for positive charge. Trapped electrons count negatively in $\rho$, so $D$ drops by $n_t$ on crossing the sheet from the channel side to the back side.

Threshold needs a definition. It is taken here as the gate voltage at which the channel holds a chosen small density $n_{th}$ of electrons, in equilibrium with the source. The source Fermi level is the zero of energy. The channel is treated as sharp: its electrons all sit at $z=0$ and feel the energy $U_c=U(0)$. If $T$ is the temperature in energy units and $m$ the effective mass, a two-dimensional band with two spin states has $m/\pi$ states per area and energy. Filling it with the Fermi function gives

$$n_{th}=\frac{m}{\pi}\int_{U_c}^{\infty}\frac{dE}{1+e^{E/T}}
=\frac{m}{\pi}\,T\ln\!\left(1+e^{-U_c/T}\right). \tag{2}$$

The right-hand side decreases steadily with $U_c$. A fixed $n_{th}$ therefore fixes $U_c$, whether or not charge is trapped in the buffer. This is the step that makes the channel behave, at threshold, like a plane of known potential, although it holds almost no charge.

### The buffer

The back plane is held at a fixed potential, so $U(L)=U_B$ is fixed as well. "Grounded" means that it is tied to the source. The constant $U_B$ need not be zero, because the band edge at a metal contact lies above the Fermi level by a barrier height.

Let $D_0$ be the displacement just below the channel. The buffer contains no other charge that responds to the gate or to the sheet. By (1), the displacement is $D_0$ for $0<z<s$ and $D_0-n_t$ for $s<z<L$. Integrating $U'=D/\varepsilon$ across the buffer gives

$$U_B-U_c=\frac{D_0s+(D_0-n_t)(L-s)}{\varepsilon}
=\frac{D_0L-n_t(L-s)}{\varepsilon}.$$

Multiplying by $\varepsilon/L$ and solving for $D_0$,

$$D_0=\frac{\varepsilon}{L}(U_B-U_c)+n_t\left(1-\frac{s}{L}\right). \tag{3}$$

The first term is present without traps. The second is the change caused by the sheet. The field lines that end on the trapped electrons come partly from above and partly from below. A share $1-s/L$ comes from the channel side and the remaining $s/L$ from the back plane. The shares are set by the condition that the energy added by the sheet must fall to zero at both ends of the buffer: the slopes on the two sides must be inversely proportional to the two distances.

### The gate side

The channel interface may carry a fixed positive charge $P$ per area, such as a polarization charge. The total charge at $z=0$ is $P-n_{th}$, and $D$ rises by this amount on going down through the interface. The displacement in the gate layers is therefore

$$D_g=D_0-P+n_{th}.$$

Across each gate layer the energy rises by $D_gd_i/\varepsilon_i$, with $\varepsilon_i=\kappa_i/4\pi$. Define the gate capacitance per area by

$$\frac1{C_g}=\sum_i\frac{d_i}{\varepsilon_i}=4\pi\sum_i\frac{d_i}{\kappa_i}.$$

A positive gate voltage $V_G$ lowers the electron energy at the gate, so that energy is $\Phi_g-V_G$. The constant $\Phi_g$ collects the gate barrier and the band offsets between the layers. The energy difference from gate to channel is then $U_c-(\Phi_g-V_G)=D_g/C_g$. At threshold this reads

$$V_T=\Phi_g-U_c+\frac{D_0-P+n_{th}}{C_g}. \tag{4}$$

Insert (3), and subtract the same expression with $n_t=0$. The quantities $\Phi_g$, $U_c$, $U_B$, $P$ and $n_{th}$ are equal in both and cancel. What remains is

$$\boxed{\;\Delta V_T=\frac{n_t}{C_g}\left(1-\frac{s}{L}\right).\;} \tag{5}$$

The shift is positive, so the transistor is harder to turn on. At fixed $n_t$ it falls linearly with $s$, from $n_t/C_g$ for a sheet next to the channel to zero for a sheet at the back plane. The permittivity of the buffer has cancelled: a larger $\varepsilon$ weakens the field of the sheet on both sides equally and leaves the division of field lines unchanged. The gate layers do matter, because they convert the displacement $n_t(1-s/L)$ into a voltage. Thicker gate layers make the same trapped charge more visible at the gate.

### Numbers for a gallium nitride transistor

The example uses rough, round values in the regime of an insulated-gate AlGaN/GaN transistor with a thin buffer on a metal back plane. The gate layers are 20 nm with $\kappa=7$ and 20 nm with $\kappa=9$, so that

$$\sum_i\frac{d_i}{\kappa_i}=\frac{20}{7}+\frac{20}{9}=5.08\ \text{nm}.$$

In device units this is a gate capacitance of $1.088\times10^{12}$ electrons per cm² per volt. The buffer is 400 nm thick with $\kappa=9.5$, and $10^{12}$ electrons per cm² are trapped at a depth of 100 nm. Equation (5) gives

$$\Delta V_T=\frac{1.000}{1.088}\left(1-\frac{100}{400}\right)\text{V}
=0.919\times0.75\ \text{V}=0.689\ \text{V},$$

or 0.0253 hartree per electron. Of the image charge, $7.5\times10^{11}$ cm$^{-2}$ belongs to the channel side and $2.5\times10^{11}$ cm$^{-2}$ to the back plane.

The absolute threshold follows from (4). The example takes $\Phi_g=U_B=1.0$ eV, $P=8\times10^{12}$ cm$^{-2}$, $n_{th}=10^{10}$ cm$^{-2}$, a mass ratio of 0.2 and a temperature of 300 K. The threshold is $-6.38$ V without traps and $-5.69$ V with them. These two values depend on the chosen offsets and interface charge; in the sharp-channel model their difference does not.

The numerical output compares (5) with thresholds found from their definition. There, Poisson's equation is solved on a grid through the whole stack together with the filling law (2), and the gate voltage is varied until the channel holds $n_{th}$. The channel energy is not imposed. For sheets at 20, 100, 200, 300, 380 and 399 nm the two agree to the five decimals printed. This tests the algebra within the sharp-channel model. It does not test the sharpness of the channel, which is examined in the second half.

### Spread charge and layered buffers

Equation (3) is linear in the trapped charge, so the effects of several sheets add. For a trapped density $\nu(z)$ per volume, with total $n_t=\int\nu\,dz$,

$$\Delta V_T=\frac1{C_g}\int_0^L\nu(z)\left(1-\frac zL\right)dz
=\frac{n_t}{C_g}\left(1-\frac{\langle z\rangle}{L}\right),$$

where $\langle z\rangle=\int z\,\nu\,dz/n_t$ is the mean depth. A measured shift therefore cannot distinguish, within this model, a sheet from a cloud with the same total and the same mean depth.

If the buffer has layers of different permittivity, the integral across it becomes

$$U_B-U_c=D_0\int_0^L\frac{dz}{\varepsilon(z)}-n_t\int_s^L\frac{dz}{\varepsilon(z)}.$$

Solving for $D_0$ as before shows that $1-s/L$ is replaced by the ratio of the second integral to the first. As an example, let $\kappa$ be 9.5 down to 200 nm and 5 beyond, with the sheet at 300 nm. The factor is

$$\frac{100/5}{200/9.5+200/5}=0.328,$$

and the shift is $0.328\times0.919=0.301$ V. The geometric depth would have given 0.230 V. The shift is then linear in $s$ within each layer, with a kink at the boundary, and it still vanishes at the back plane.

### Two conditions that carry the result

The first condition is that the back plane is held at a fixed potential. Suppose instead that it floats and keeps a fixed charge, with no other conductor below it. The displacement at the back plane, $D_0-n_t$, then cannot change when the sheet is filled. Hence $D_0$ grows by the full $n_t$, and (4) gives

$$\Delta V_T=\frac{n_t}{C_g}$$

at every depth. In the example this is 0.919 V for a sheet at 100 nm and also at 380 nm. For a sheet as wide as the plane, the screening of deep charge is thus due to charge that flows onto the back plane from ground. A floating plane much wider than the sheet still screens it in part, because the plane's own charge can move sideways.

The second condition is that $n_t$ is the same for all depths compared. Filling the sheet raises the electron energy at its own position. With $U_c$ fixed, the rise $u$ is the added slope times the distance:

$$u=\frac{n_t}{\varepsilon}\left(1-\frac sL\right)s=\frac{n_ts(L-s)}{\varepsilon L}. \tag{6}$$

Suppose that filling stops once a given rise $u$ is reached, for example because the trap level has met a local Fermi level. Then $n_t(1-s/L)=\varepsilon u/s$, and

$$\Delta V_T=\frac{\varepsilon u}{s\,C_g}.$$

This falls with depth but tends to $\varepsilon u/(LC_g)$ at the back plane instead of zero. The density needed to hold the rise grows without limit there and offsets the improved screening. The combination $\varepsilon/C_g$ is a length, 48.25 nm in the example. For $u=0.5$ eV the shift is $48.25\times0.5/200=0.121$ V at 200 nm and 0.063 V at 380 nm.

Equation (6) also limits how much charge can remain trapped. If the rise lifts the valence band edge to the Fermi level, holes collect in the buffer and compensate the sheet, and the assumption of no other responding charge fails. In the example the conduction edge at the sheet lies 1.78 eV above the Fermi level. Over sheet depths from 10 to 390 nm in steps of 10 nm, its highest value is 2.50 eV. With a gap of 3.4 eV the valence edge stays at least 0.9 eV below the Fermi level, so holes in the buffer can be left out at threshold. The margin is smaller at the top of the barrier, next to the insulator. There the valence edge lies only about 0.1 eV below the Fermi level at the trap-free threshold, if the same gap is used and the valence offset of the barrier is ignored. The model assumes that no holes collect there. With the same gap and no valence offset, the edge would reach the Fermi level at a gate voltage only about 0.1 V below the trap-free threshold, so the assumption needs checking for a device held further off.

## Second derivation: channel energy, gate lever and a comparison

The symbols carry over. The channel is at depth zero, the sheet of $n_t$ trapped electrons per area at $s$, and the back plane, at fixed potential, at $L$. $U$ is the electron energy, $\varepsilon=\kappa/4\pi$ is the buffer permittivity in atomic units, and $D=\varepsilon U'$. The gate capacitance per area is $C_g$. Threshold is the gate voltage at which a sharp channel holds the fixed density $n_{th}$, which fixes its energy $U_c$. The first derivation gave $\Delta V_T=(n_t/C_g)(1-s/L)$, which is 0.689 V for the example: $n_t=10^{12}$ cm$^{-2}$, $s=100$ nm, $L=400$ nm.

That derivation held the channel energy fixed from the start and followed the charge. The second one lets the channel energy move. It asks how far the trapped sheet lifts the channel at fixed gate voltage, and then how much gate voltage brings the channel back.

Following the displacement at fixed channel energy has shown that, for a given trapped density, the threshold shift falls linearly with depth and vanishes at a back plane held at fixed potential. What remains is to derive the same law by letting the channel energy move, and to examine the sharp-channel assumption, sheets of finite length, the duration of the shift and the model's fit to real devices.

Numbers in the example were calculated in double precision.
